# Why a weakly sticking precursor can coat a trench more evenly: a numerical check

```python
"""
Result under test: in a trench fed by a dilute gas, the coverage
    C(x) = (growth rate at wall point x) / (growth rate on flat field)
equals E_x[(1-s)^N], so it FALLS as the sticking probability s rises.
N = wall encounters of a never-sticking molecule between leaving x and escape.
Assumptions: collisionless flight, cosine-law arrival and re-emission,
constant s, infinitely long rectangular trench, initial profile.
Lengths inside the solvers are in trench widths; aspect = depth/width.
Faces: 0 left wall, 1 right wall, 2 floor, 3 mouth. Height is from the floor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


class Trench:
    """Flat strips with exact mutual exchange factors (crossed strings)."""

    def __init__(self, aspect, per_width=20):
        n_wall = int(round(aspect * per_width))
        n_floor = per_width + 1                      # odd: one central strip
        down = np.linspace(aspect, 0, n_wall + 1)
        across = np.linspace(0, 1, n_floor + 1)
        px = np.concatenate([np.zeros(n_wall + 1), across[1:],
                             np.ones(n_wall), [0.0]])
        py = np.concatenate([down, np.zeros(n_floor), down[::-1][1:],
                             [aspect]])
        dist = np.hypot(px[:, None] - px, py[:, None] - py)
        length = np.hypot(np.diff(px), np.diff(py))
        factor = (dist[:-1, :-1] + dist[1:, 1:]
                  - dist[1:, :-1] - dist[:-1, 1:]) / (2 * length[:, None])
        np.fill_diagonal(factor, 0.0)
        assert np.allclose(factor.sum(axis=1), 1, atol=1e-9)
        self.walls = factor[:-1, :-1]
        self.mouth = factor[:-1, -1]
        self.length = length[:-1]
        self.height = 0.5 * (py[1:] + py[:-1])[:-1]
        self.n_wall, self.n_floor = n_wall, n_floor
        self.center = n_wall + n_floor // 2
        self.floor = np.zeros(self.length.size, bool)
        self.floor[n_wall:n_wall + n_floor] = True
        self.low_wall = (~self.floor) & (self.height < 1)

    def coverage(self, stick):
        system = np.eye(self.length.size) - (1 - stick) * self.walls
        return np.linalg.solve(system, self.mouth)

    def mean_hits(self):
        system = np.eye(self.length.size) - self.walls
        return np.linalg.solve(system, self.walls.sum(axis=1))


def fly(face, x, y, aspect, stick):
    """Random 3D flights; returns hits, path, final face and final height."""
    count = x.size
    hits, path = np.zeros(count, int), np.zeros(count)
    end_face, end_y = np.full(count, 3), np.full(count, float(aspect))
    ids, face = np.arange(count), np.full(count, face)
    while ids.size:
        u = rng.random(ids.size)
        normal = np.sqrt(1 - u)
        tangent = np.sqrt(u) * np.cos(2 * np.pi * rng.random(ids.size))
        vx = np.select([face == 0, face == 1], [normal, -normal], tangent)
        vy = np.select([face == 2, face == 3], [normal, -normal], tangent)
        tx = np.where(vx > 0, 1 - x, -x) / vx
        ty = np.where(vy > 0, aspect - y, -y) / vy
        side, t = tx < ty, np.minimum(tx, ty)
        path[ids] += t
        face = np.where(side, np.where(vx > 0, 1, 0), np.where(vy > 0, 3, 2))
        x = np.where(side, np.where(vx > 0, 1.0, 0.0),
                     np.clip(x + vx * t, 0, 1))
        y = np.where(side, np.clip(y + vy * t, 0, aspect),
                     np.where(vy > 0, float(aspect), 0.0))
        inside = face != 3
        hits[ids] += inside
        stuck = inside & (rng.random(ids.size) < stick)
        end_face[ids[stuck]] = face[stuck]
        end_y[ids[stuck]] = y[stuck]
        go = inside & ~stuck
        ids, x, y, face = ids[go], x[go], y[go], face[go]
    return hits, path, end_face, end_y


# ---------------- inputs of the example (rough typical values) -------------
width_nm, depth_nm = 200.0, 2000.0
temperature, pressure_torr = 900.0, 0.3
growth_nm_min = 10.0
molar_mass, diameter_nm = 32.12, 0.45              # silane: g/mol, nm
thin_film_nm, thick_film_nm = 10.0, 50.0
aspect = depth_nm / width_nm

# ---------------- gas kinetics and effective silane sticking ---------------
mass = molar_mass * 1e-3 / const.N_A
pressure = pressure_torr * const.torr
thermal = const.k * temperature
density = pressure / thermal
flux = pressure / np.sqrt(2 * np.pi * mass * thermal)
one_way = quad(lambda v: v * np.exp(-v * v), 0, np.inf)[0] / np.sqrt(np.pi)
assert np.isclose(flux, density * np.sqrt(2 * thermal / mass) * one_way)
lattice = const.physical_constants['lattice parameter of silicon'][0]
silicon_density = 8 / lattice**3
s_silane = growth_nm_min * 1e-9 / 60 * silicon_density / flux
mean_speed = np.sqrt(8 * thermal / (np.pi * mass))
assert np.isclose(flux, density * mean_speed / 4)
free_path = 1 / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2 * density)

# ---------------- direct view of the mouth from solid angles ---------------
trench = Trench(aspect)
view_floor = 1 / np.sqrt(1 + 4 * aspect**2)
view_quad = dblquad(lambda q, p: aspect**2 / np.pi
                    / (p * p + q * q + aspect**2)**2,
                    -0.5, 0.5, -np.inf, np.inf)[0]
assert abs(view_floor / view_quad - 1) < 1e-5
for d in (1.0, 5.0, 9.5):
    wall_quad = dblquad(lambda q, p: p * d / np.pi
                        / (p * p + q * q + d * d)**2,
                        0, 1, -np.inf, np.inf)[0]
    assert abs(0.5 * (1 - d / np.hypot(1, d)) / wall_quad - 1) < 1e-5
assert abs(trench.mouth[trench.center] / view_quad - 1) < 1e-3

# ---------------- coverage, monotonicity and bounds ------------------------
sticks = [s_silane, 0.01, 0.1, 1.0]
profiles = [trench.coverage(s) for s in sticks]
for weaker, stronger in zip(profiles[:-1], profiles[1:]):
    assert np.all(weaker > stronger)
hits_mean = trench.mean_hits()
for s in (0.001, 0.01, 0.1, 0.5):
    c = trench.coverage(s)
    assert np.all(c >= 1 - s * hits_mean - 1e-10)
    assert np.all(c >= (1 - s)**hits_mean - 1e-10)
assert np.allclose((1 - trench.coverage(1e-6)) / 1e-6, hits_mean, rtol=1e-3)
coarse = Trench(aspect, 10)
grid_change = abs(coarse.coverage(0.1)[coarse.center]
                  / profiles[2][trench.center] - 1)
assert grid_change < 0.01
floor_cov = [c[trench.center] for c in profiles]
wall_cov = [c[trench.low_wall].mean() for c in profiles]
n_floor_hits = hits_mean[trench.center]
n_wall_hits = hits_mean[trench.low_wall].mean()
assert wall_cov[1] * sticks[1] > wall_cov[3] * sticks[3]
assert floor_cov[1] * sticks[1] < floor_cov[3] * sticks[3]
s_95 = brentq(lambda s: trench.coverage(s)[trench.center] - 0.95, 1e-7, 0.5)
s_safe = 0.05 / n_floor_hits
assert s_safe <= s_95

# ---------------- random flights with real sticking ------------------------
flights = 200000
deposit_rows = []
for s, c in ((0.01, profiles[1]), (0.1, profiles[2])):
    _, _, end_face, end_y = fly(3, rng.random(flights),
                                np.full(flights, aspect), aspect, s)
    lower = (~trench.floor) & (trench.height < aspect / 2)
    measured = [np.mean((end_face < 2) & (end_y < aspect / 2)),
                np.mean(end_face == 2)]
    expected = [s * np.sum((c * trench.length)[zone])
                for zone in (lower, trench.floor)]
    for m, e in zip(measured, expected):
        assert abs(m - e) < 5 * np.sqrt(e * (1 - e) / flights) + 0.005 * e
    deposit_rows.append((s, measured[0], expected[0]))

# never-sticking molecules entering the mouth
hits, path, _, _ = fly(3, rng.random(150000), np.full(150000, aspect),
                       aspect, 0.0)
entry_hits, entry_path = hits.mean(), path.mean()
assert abs(entry_hits / (2 * aspect + 1) - 1) < 0.02
assert abs(entry_path / (4 * aspect) - 1) < 0.03

# escape identity: molecules started at the floor centre and low sidewall
starts = 30000
escape = []
for face, x, y, cov, n_exp in (
        (2, np.full(starts, 0.5), np.zeros(starts), floor_cov, n_floor_hits),
        (0, np.zeros(starts), rng.random(starts), wall_cov, n_wall_hits)):
    hits = fly(face, x, y, aspect, 0.0)[0]
    error = 5 * hits.std() / np.sqrt(starts)
    assert abs(hits.mean() - n_exp) < error + 0.005 * n_exp
    for k in (1, 2):
        survive = (1 - sticks[k])**hits
        error = 5 * survive.std() / np.sqrt(starts)
        assert abs(survive.mean() - cov[k]) < error + 0.005 * cov[k]
    escape.append((hits.mean(), ((1 - sticks[1])**hits).mean()))

# ---------------- hop law and estimate of the encounter number -------------
i = trench.n_wall // 2
right = np.arange(trench.n_wall + trench.n_floor, trench.length.size)
offset = trench.height[right] - trench.height[i]
hop = 0.5 * (1 + offset**2)**-1.5
assert np.allclose(trench.walls[i, right] / trench.length[right], hop,
                   rtol=5e-3, atol=1e-5)


def hop_variance(cut):
    return np.arcsinh(cut) - cut / np.hypot(1, cut)


assert np.isclose(hop_variance(aspect), quad(
    lambda z: z * z * (1 + z * z)**-1.5, 0, aspect)[0])
scaling = []
for a in (5, 10, 20, 40):
    t = Trench(a, 20 if a < 40 else 10)
    exact, rough = t.mean_hits()[t.center], a * a / hop_variance(a)
    assert 0.5 < exact / rough < 2
    scaling.append((a, exact, rough))

# ---------------- effects left out of the model ----------------------------
narrow_aspect = depth_nm / (width_nm - 2 * thick_film_nm)
narrow = Trench(narrow_aspect)
narrow_cov = [narrow.coverage(s)[narrow.center] for s in sticks[:2]]
trace = 1e-6                                       # silylene/silane flux
mixed = [(s_silane * c[0] + trace * c[3]) / (s_silane + trace)
         for c in (floor_cov, wall_cov)]
# arrival intensity 1 + 1.5*cos(polar angle) above an absorbing wafer
half = np.arctan(1 / (2 * aspect))


def arrivals(limit):
    return dblquad(lambda b, p: np.sin(b)**2 * np.cos(p)
                   * (1 + 1.5 * np.sin(b) * np.cos(p)),
                   -limit, limit, 0, np.pi)[0]


tilted = arrivals(half) / arrivals(np.pi / 2)
closed = (np.pi * np.sin(half) + 2 * (half + np.sin(half) * np.cos(half))) \
    / (2 * np.pi)
assert np.isclose(tilted, closed, rtol=1e-6)
transit = 4 * depth_nm * 1e-9 / mean_speed
assert free_path > 100 * width_nm * 1e-9

# ---------------- output ---------------------------------------------------
print(f"trench width, depth: {width_nm:.0f} nm, {depth_nm:.0f} nm; "
      f"aspect ratio {aspect:.0f}")
print(f"temperature {temperature:.0f} K, pressure {pressure_torr} Torr, "
      f"field growth {growth_nm_min:.0f} nm/min")
print(f"silane molar mass {molar_mass} g/mol, diameter {diameter_nm} nm")
print(f"silicon atom density: {silicon_density:.3e} 1/m^3")
print(f"silane flux on flat field: {flux:.3e} 1/(m^2 s)")
print(f"effective silane sticking: {s_silane:.3e}")
print(f"direct view of mouth, floor centre: {view_floor:.5f}")
print("low wall = lowest 200 nm of sidewall, averaged")
print("sticking | coverage floor centre | coverage low wall")
for s, f, w in zip(sticks, floor_cov, wall_cov):
    print(f"  {s:.3e} | {f:.5f} | {w:.5f}")
print(f"thickness for {thin_film_nm:.0f} nm field film, narrowing ignored:")
for s, f, w in zip(sticks, floor_cov, wall_cov):
    print(f"  s={s:.3e}: floor {thin_film_nm*f:.3f} nm, "
          f"low wall {thin_film_nm*w:.3f} nm")
print("rate at equal flux / field rate of fully sticking species:")
for s, f, w in zip(sticks, floor_cov, wall_cov):
    print(f"  s={s:.3e}: floor {s*f:.3e}, low wall {s*w:.3e}")
print(f"low-wall rate, s=0.01 over s=1: "
      f"{sticks[1]*wall_cov[1]/wall_cov[3]:.2f}")
print(f"share of floor flux with earlier wall hits, s=0.01: "
      f"{1-view_floor/floor_cov[1]:.4f}")
print(f"mean hits before escape: floor {n_floor_hits:.2f}, "
      f"low wall {n_wall_hits:.2f}")
print(f"same from random flights: floor {escape[0][0]:.2f}, "
      f"low wall {escape[1][0]:.2f}")
print(f"mean of 0.99^N from flights: floor {escape[0][1]:.4f}, "
      f"low wall {escape[1][1]:.4f}")
print(f"bounds at floor, s=0.01: 1-sN {1-0.01*n_floor_hits:.4f}, "
      f"(1-s)^N {0.99**n_floor_hits:.4f}")
print(f"sticking for 95% floor coverage: {s_95:.3e}; "
      f"guaranteed by bound: {s_safe:.3e}")
for s, m, e in deposit_rows:
    print(f"deposits on lower half walls per entering molecule, s={s}: "
          f"flights {m:.4f}, equation {e:.4f}")
print(f"entering molecule, s=0: hits {entry_hits:.2f} "
      f"(theory {2*aspect+1:.0f}), path {entry_path:.2f} widths "
      f"(theory {4*aspect:.0f})")
print("aspect ratio | mean hits from floor centre | rough estimate")
for a, exact, rough in scaling:
    print(f"  {a} | {exact:.1f} | {rough:.1f}")
print(f"grid change of floor coverage, s=0.1: {100*grid_change:.3f} %")
print(f"gas mean free path: {free_path*1e6:.0f} um; "
      f"over width: {free_path/(width_nm*1e-9):.0f}")
print(f"after {thick_film_nm:.0f} nm film: aspect ratio {narrow_aspect:.0f}, "
      f"floor coverage silane {narrow_cov[0]:.5f}, s=0.01 {narrow_cov[1]:.4f}")
print(f"with {trace*1e6:.0f} ppm silylene flux: floor coverage "
      f"{mixed[0]:.4f}, low wall {mixed[1]:.4f}")
print(f"added silylene flux that would double the field growth: "
      f"{s_silane*1e6:.1f} ppm of silane flux")
print(f"s=1 floor coverage with tilted arrival: {tilted:.5f}, "
      f"change {100*(tilted/view_floor-1):.1f} %")
print(f"mean molecular speed {mean_speed:.0f} m/s; "
      f"mean transit time in trench {transit*1e9:.1f} ns")
print("ALL CHECKS PASSED")
```

Output:

```
trench width, depth: 200 nm, 2000 nm; aspect ratio 10
temperature 900 K, pressure 0.3 Torr, field growth 10 nm/min
silane molar mass 32.12 g/mol, diameter 0.45 nm
silicon atom density: 4.994e+28 1/m^3
silane flux on flat field: 6.198e+23 1/(m^2 s)
effective silane sticking: 1.343e-05
direct view of mouth, floor centre: 0.04994
low wall = lowest 200 nm of sidewall, averaged
sticking | coverage floor centre | coverage low wall
  1.343e-05 | 0.99940 | 0.99937
  1.000e-02 | 0.68483 | 0.66848
  1.000e-01 | 0.16790 | 0.12909
  1.000e+00 | 0.04994 | 0.00275
thickness for 10 nm field film, narrowing ignored:
  s=1.343e-05: floor 9.994 nm, low wall 9.994 nm
  s=1.000e-02: floor 6.848 nm, low wall 6.685 nm
  s=1.000e-01: floor 1.679 nm, low wall 1.291 nm
  s=1.000e+00: floor 0.499 nm, low wall 0.028 nm
rate at equal flux / field rate of fully sticking species:
  s=1.343e-05: floor 1.342e-05, low wall 1.342e-05
  s=1.000e-02: floor 6.848e-03, low wall 6.685e-03
  s=1.000e-01: floor 1.679e-02, low wall 1.291e-02
  s=1.000e+00: floor 4.994e-02, low wall 2.755e-03
low-wall rate, s=0.01 over s=1: 2.43
share of floor flux with earlier wall hits, s=0.01: 0.9271
mean hits before escape: floor 44.77, low wall 47.14
same from random flights: floor 45.12, low wall 47.21
mean of 0.99^N from flights: floor 0.6829, low wall 0.6685
bounds at floor, s=0.01: 1-sN 0.5523, (1-s)^N 0.6377
sticking for 95% floor coverage: 1.171e-03; guaranteed by bound: 1.117e-03
deposits on lower half walls per entering molecule, s=0.01: flights 0.0674, equation 0.0677
deposits on lower half walls per entering molecule, s=0.1: flights 0.1350, equation 0.1351
entering molecule, s=0: hits 21.15 (theory 21), path 40.26 widths (theory 40)
aspect ratio | mean hits from floor centre | rough estimate
  5 | 15.8 | 18.8
  10 | 44.8 | 49.9
  20 | 135.6 | 148.7
  40 | 433.6 | 473.0
grid change of floor coverage, s=0.1: 0.027 %
gas mean free path: 345 um; over width: 1727
after 50 nm film: aspect ratio 20, floor coverage silane 0.99818, s=0.01 0.4003
with 1 ppm silylene flux: floor coverage 0.9336, low wall 0.9303
added silylene flux that would double the field growth: 13.4 ppm of silane flux
s=1 floor coverage with tilted arrival: 0.05675, change 13.6 %
mean molecular speed 770 m/s; mean transit time in trench 10.4 ns
ALL CHECKS PASSED
```
